# Equal off-current decades at 300 K and 77 K: test program

```python
# Result under test: a MOS transistor keeps its off-current decades
# D = log10(I_th/I_off) on cooling from T1 to T2 if its threshold is
#     V_T2 = V_T1 * (n2*T2)/(n1*T1),
# for equal threshold current I_th, in weak inversion.
# n = ideality, S = n (kT/q) ln 10 = swing, I_off = current at V_G = 0.
# Independent road: a 2D electron subband filled by Fermi statistics, coupled
# to the gate by a capacitive divider; the current is the integral of channel
# charge over quasi-Fermi voltage. SI units inside, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, h, m0 = const.e, const.hbar, const.h, const.m_e
kB = const.k / q                       # eV/K
T1, T2 = 300.0, 77.0
VT1, n_id = 0.35, 1.3

# Rough typical values, bulk silicon n-channel device, gate near 0.1 um
t_ox, width, length, V_drain = 2.5e-9, 1e-6, 0.1e-6, 1.0
I_th = 1e-6
mobility = {T1: 0.02, T2: 0.06}        # m2/Vs
eps_ox, eps_si = 3.9 * const.epsilon_0, 11.7 * const.epsilon_0
C_ox = eps_ox / t_ox
dos_2d = 2 * 0.19 * m0 / (np.pi * hbar**2) * q   # two valleys, 1/(eV m2)


def swing(T, n=n_id):
    return n * kB * T * np.log(10)


def band_charge(T):
    """Charge of a step-like 2D band; u = Fermi level minus band edge."""
    return lambda u: q * dos_2d * kB * T * np.logaddexp(0, u / (kB * T))


def tail_charge(T, tail):
    """The same band with an exponential tail of states below its edge."""
    u = np.linspace(-2.0, 0.3, 3000)
    E = np.linspace(-0.4, 0.0, 1200)
    occupied = expit((u[:, None] - E[None, :]) / (kB * T))
    extra = q * dos_2d * trapezoid(np.exp(E / tail) * occupied, E, axis=1)
    log_charge = np.log(band_charge(T)(u) + extra)
    return lambda x: np.exp(np.interp(x, u, log_charge))


def current(VG, T, n=n_id, VDS=V_drain, charge=None):
    """Solve the divider at both ends, then integrate charge dV."""
    charge = charge or band_charge(T)

    def end_level(V):
        return brentq(lambda u: n * (u + V) + charge(u) / C_ox - VG,
                      -3.0, 1.0, xtol=1e-13)
    u = np.linspace(end_level(0.0), end_level(VDS), 4000)
    Q = charge(u)
    V = (VG - Q / C_ox) / n - u
    return mobility[T] * width / length * trapezoid(Q, V)


def gate_voltage(I, T, n=n_id, charge=None):
    return brentq(lambda v: np.log(current(v, T, n, charge=charge) / I),
                  -1.0, 1.0, xtol=1e-11)


def needed_threshold(I_ref, n1=n_id, n2=n_id, charge=None, factor=1.0):
    """Cold gate span between the warm device's threshold and off currents."""
    off = current(gate_voltage(I_ref, T1, n1) - VT1, T1, n1)
    return (gate_voltage(factor * I_ref, T2, n2, charge)
            - gate_voltage(off, T2, n2, charge))


# ---- Exponential law and the main result, deep in weak inversion ----
S1, S2 = swing(T1), swing(T2)
decades = VT1 / S1
VT2 = VT1 * T2 / T1
S_num = {}
for T in (T1, T2):
    v = gate_voltage(1e-12, T)
    ratio = current(v + 1e-3, T) / current(v - 1e-3, T)
    S_num[T] = 2e-3 / np.log10(ratio)
    assert abs(S_num[T] / swing(T) - 1) < 2e-3
    drain_ratio = current(v, T, VDS=0.01) / current(v, T)
    assert abs(drain_ratio / (1 - np.exp(-0.01 / (kB * T))) - 1) < 2e-3

I_weak = 1e-9                           # criterion far below strong inversion
VT2_weak = needed_threshold(I_weak)
VT2_other_n = needed_threshold(I_weak, 1.6, 1.6)
VT2_n14 = needed_threshold(I_weak, n_id, 1.4)
VT2_triple = needed_threshold(I_weak, factor=3.0)
assert abs(VT2_weak / VT2 - 1) < 5e-3
assert abs(VT2_other_n / VT2 - 1) < 5e-3
assert abs(VT2_n14 / (VT2 * 1.4 / n_id) - 1) < 5e-3
assert abs(VT2_triple / (VT2 + S2 * np.log10(3)) - 1) < 5e-3

# ---- Moderate inversion and band tail at the practical criterion ----
VT2_practical = needed_threshold(I_th)
assert VT2_practical > VT2_weak
tail_width = 3.5e-3                     # eV, rough
VT2_tail = needed_threshold(I_th, charge=tail_charge(T2, tail_width))


# ---- Body doping, ideality and threshold of an unadjusted device ----
def silicon(T):
    gap = 1.17 - 4.73e-4 * T**2 / (T + 636)
    base = 2 * (2 * np.pi * m0 * const.k * T / h**2)**1.5
    return gap, base * 1.09**1.5, base * 1.15**1.5


def inversion_bending(T, NA, acceptor=None):
    """Bending at which surface electrons reach density NA; hole density."""
    gap, Nc, Nv = silicon(T)
    p = NA
    if acceptor is not None:            # dilute-limit acceptor occupation
        a = 4 * np.exp(acceptor / (kB * T)) / Nv
        p = (np.sqrt(1 + 4 * a * NA) - 1) / (2 * a)
    log_ni2 = np.log(Nc) + np.log(Nv) - gap / (kB * T)
    return kB * T * (np.log(NA) + np.log(p) - log_ni2), p


def device_threshold(T, NA, acceptor=None):
    """Gate Fermi level at the silicon conduction-band edge."""
    gap, Nc, Nv = silicon(T)
    psi, p = inversion_bending(T, NA, acceptor)
    flat_band = -(gap - kB * T * np.log(Nv / p))
    return flat_band + psi + np.sqrt(2 * eps_si * q * NA * psi) / C_ox


def divider(psi, NA):
    depth = np.sqrt(2 * eps_si * psi / (q * NA))
    return 1 + eps_si / depth / C_ox


NA = 10**brentq(lambda x: divider(inversion_bending(T1, 10**x)[0], 10**x)
                - n_id, 22, 26)
psi1, psi2 = (inversion_bending(T, NA)[0] for T in (T1, T2))


def poisson_gate(psi, T):               # includes the holes of the body
    kT = kB * T
    field_term = psi - kT * (1 - np.exp(-psi / kT))
    return psi + np.sqrt(2 * eps_si * q * NA * field_term) / C_ox


for T, psi in ((T1, psi1), (T2, psi2)):
    slope = (poisson_gate(psi + 1e-4, T) - poisson_gate(psi - 1e-4, T)) / 2e-4
    assert abs(slope / divider(psi, NA) - 1) < 0.01
n_cold = divider(psi2, NA)
rise_full = device_threshold(T2, NA) - device_threshold(T1, NA)
rise_frozen = (device_threshold(T2, NA, 0.045)
               - device_threshold(T1, NA, 0.045))
assert rise_full > 0 and rise_frozen > 0

# ---- Gate tunnelling in the drain overlap, rough WKB estimate ----
# (barrier mass and prefactor leave it uncertain by more than a factor of ten)
barrier, mass, overlap = 3.1, 0.4, 20e-9
F = V_drain / t_ox
B = 4 * np.sqrt(2 * mass * m0) * (q * barrier)**1.5 / (3 * q * hbar)
x = 1 - V_drain / barrier
J_gate = (q**2 / (8 * np.pi * h * barrier * mass) * F**2
          / (1 - np.sqrt(x))**2 * np.exp(-B * (1 - x**1.5) / F))
I_gate = J_gate * width * overlap
I_off = I_th * 10**(-decades)

print(f"Warm and cold temperature: {T1:.0f} K, {T2:.0f} K")
print(f"Warm threshold: {VT1:.2f} V; ideality: {n_id:.1f}")
print(f"Thermal voltage 300 K: {1e3*kB*T1:.2f} mV")
print(f"Thermal voltage 77 K: {1e3*kB*T2:.3f} mV")
print(f"Swing 300 K, formula: {1e3*S1:.2f} mV/decade")
print(f"Swing 300 K, charge integral: {1e3*S_num[T1]:.2f} mV/decade")
print(f"Swing 77 K, formula: {1e3*S2:.2f} mV/decade")
print(f"Swing 77 K, charge integral: {1e3*S_num[T2]:.2f} mV/decade")
print(f"Off-current decades: {decades:.3f}")
print(f"Temperature ratio: {T2/T1:.4f}")
print(f"Needed 77 K threshold, formula: {VT2:.4f} V = {1e3*VT2:.1f} mV")
print(f"Same, charge integral, {1e9*I_weak:.0f} nA criterion: {VT2_weak:.4f} V")
print(f"Same, ideality 1.6 at both temperatures: {VT2_other_n:.4f} V")
print(f"Same, ideality 1.4 at 77 K only: {VT2_n14:.4f} V")
print(f"Same off-current, threshold current tripled at 77 K: {VT2_triple:.4f} V")
print(f"Oxide thickness: {1e9*t_ox:.1f} nm; drain voltage: {V_drain:.1f} V")
print(f"Gate width: {1e6*width:.1f} um; length: {1e6*length:.1f} um")
print(f"Mobility 300 K: {1e4*mobility[T1]:.0f} cm2/Vs")
print(f"Mobility 77 K: {1e4*mobility[T2]:.0f} cm2/Vs")
print(f"Practical threshold current: {1e6*I_th:.1f} uA")
print(f"Off-current from exponential law: {1e12*I_off:.1f} pA")
print(f"Needed threshold, charge integral at 1 uA: {VT2_practical:.4f} V")
print(f"Band-tail width: {1e3*tail_width:.1f} meV")
print(f"Needed threshold at 1 uA with mobile band tail: {VT2_tail:.4f} V")
print(f"Body doping giving ideality 1.3: {NA*1e-6:.2e} cm^-3")
print(f"Inversion bending 300 K: {psi1:.3f} V; 77 K: {psi2:.3f} V")
print(f"Ideality at 77 K from wider depletion: {n_cold:.3f}")
print(f"Needed threshold with that ideality: {VT2*n_cold/n_id:.4f} V")
print(f"Unadjusted threshold rise, full ionization: {1e3*rise_full:.0f} mV")
print(f"Same, 45 meV dilute acceptors: {1e3*rise_frozen:.0f} mV")
print(f"Oxide field at drain overlap: {F*1e-8:.1f} MV/cm")
print(f"Overlap length: {1e9*overlap:.0f} nm")
print(f"Gate tunnelling current, WKB: {1e12*I_gate:.2f} pA")
print(f"Tunnelling / channel off-current: {I_gate/I_off:.3f}")
print(f"Leakage factor, threshold 10 mV low, 300 K: {10**(0.01/S1):.2f}")
print(f"Leakage factor, threshold 10 mV low, 77 K: {10**(0.01/S2):.2f}")
D87 = VT2 / swing(T2 + 10)
print(f"Decades of cold design at 87 K, exponential law: {D87:.2f}")
print(f"Leakage factor from 77 K to 87 K: {10**(decades-D87):.2f}")
print(f"Decades of cold design at 300 K, exponential law: {VT2/S1:.2f}")
print("all good")
```

Running it gives:

```
Warm and cold temperature: 300 K, 77 K
Warm threshold: 0.35 V; ideality: 1.3
Thermal voltage 300 K: 25.85 mV
Thermal voltage 77 K: 6.635 mV
Swing 300 K, formula: 77.38 mV/decade
Swing 300 K, charge integral: 77.38 mV/decade
Swing 77 K, formula: 19.86 mV/decade
Swing 77 K, charge integral: 19.86 mV/decade
Off-current decades: 4.523
Temperature ratio: 0.2567
Needed 77 K threshold, formula: 0.0898 V = 89.8 mV
Same, charge integral, 1 nA criterion: 0.0898 V
Same, ideality 1.6 at both temperatures: 0.0898 V
Same, ideality 1.4 at 77 K only: 0.0968 V
Same off-current, threshold current tripled at 77 K: 0.0993 V
Oxide thickness: 2.5 nm; drain voltage: 1.0 V
Gate width: 1.0 um; length: 0.1 um
Mobility 300 K: 200 cm2/Vs
Mobility 77 K: 600 cm2/Vs
Practical threshold current: 1.0 uA
Off-current from exponential law: 30.0 pA
Needed threshold, charge integral at 1 uA: 0.0951 V
Band-tail width: 3.5 meV
Needed threshold at 1 uA with mobile band tail: 0.0954 V
Body doping giving ideality 1.3: 2.04e+18 cm^-3
Inversion bending 300 K: 0.986 V; 77 K: 1.158 V
Ideality at 77 K from wider depletion: 1.277
Needed threshold with that ideality: 0.0882 V
Unadjusted threshold rise, full ionization: 114 mV
Same, 45 meV dilute acceptors: 111 mV
Oxide field at drain overlap: 4.0 MV/cm
Overlap length: 20 nm
Gate tunnelling current, WKB: 0.60 pA
Tunnelling / channel off-current: 0.020
Leakage factor, threshold 10 mV low, 300 K: 1.35
Leakage factor, threshold 10 mV low, 77 K: 3.19
Decades of cold design at 87 K, exponential law: 4.00
Leakage factor from 77 K to 87 K: 3.31
Decades of cold design at 300 K, exponential law: 1.16
all good
```
